# Steady water profile in oxide receding under constant-rate polishing: test program

```python
# Result under test: water entering oxide whose surface recedes at speed R
# tends to C(x) = Cs exp(-x/l), l = D/R, with x measured from the surface.
# D: diffusivity; Cs: fixed surface concentration; R: removal rate.
# Scaled variables: y = x/l, T = R^2 t/D, concentration C/Cs.
# The constant-D polishing simulations use fixed oxide and physically delete
# cells at its surface. The concentration-dependent and trapping calculations
# use the surface frame, with drift toward the surface.
import numpy as np
import mpmath as mp
from scipy import constants, sparse
from scipy.optimize import brentq
from scipy.sparse.linalg import splu, spsolve
from scipy.special import erf, erfc, erfcx


def integral(values, dx):
    return dx * (np.sum(values) - 0.5 * (values[0] + values[-1]))


def make_soak(n, dx, dt):
    # Implicit diffusion with unit surface concentration and dry far end.
    r = dt / dx**2
    matrix = sparse.diags([-r, 1 + 2*r, -r], [-1, 0, 1],
                          shape=(n - 1, n - 1), format="csc")
    factor = splu(matrix)

    def soak(c, steps):
        c = c.copy()
        c[0] = 1.0
        for _ in range(steps):
            rhs = c[1:-1].copy()
            rhs[0] += r
            rhs[-1] += r * c[-1]
            c[1:-1] = factor.solve(rhs)
        return c
    return soak


def polish(bite, cells, substeps, duration, depth=12.0):
    dx = bite / cells
    n = int(round(depth / dx))
    soak = make_soak(n, dx, bite / substeps)
    after = np.zeros(n + 1)
    for _ in range(int(round(duration / bite))):
        before = soak(after, substeps)
        after = np.concatenate((before[cells:], np.zeros(cells)))
    return dx * np.arange(n + 1), before, after


def transient(y, T):
    s = 2 * np.sqrt(T)
    return 0.5 * (erfc((y + T)/s) + np.exp(-y) * erfc((y - T)/s))


def content(T):
    u = np.sqrt(T) / 2
    return erf(u) - 2*u*u*erfc(u) + 2*u*np.exp(-u*u)/np.sqrt(np.pi)


# Small bites approximate continuous removal. Averaging the states on both
# sides of a bite cancels its leading offset in the content and away from the
# surface. Near the surface a bite effect remains, besides the grid errors.
for duration in (1.0, 20.0):
    y, before, after = polish(0.02, 2, 4, duration)
    mean = (before + after) / 2
    target = transient(y, duration) if duration == 1.0 else np.exp(-y)
    sel = y >= 0.1
    assert np.max(np.abs(mean[sel] - target[sel])) < 0.006
    assert abs(integral(mean, y[1]) - content(duration)) < 0.006
uptake_rate = (integral(before, y[1]) - integral(after, y[1])) / 0.02
assert abs(uptake_rate - 1) < 0.02

# Late-time deviation, evaluated with enough digits to survive cancellation.
mp.mp.dps = 80
late_T, late_y = mp.mpf(400), mp.mpf(1)
root = 2 * mp.sqrt(late_T)
deviation = (mp.erfc((late_y + late_T)/root)
             - mp.exp(-late_y)*mp.erfc((late_T - late_y)/root)) / 2
late_law = (-2*late_y/mp.sqrt(mp.pi)*late_T**mp.mpf("-1.5")
            * mp.exp(-late_y/2 - late_y**2/(4*late_T) - late_T/4))
assert abs(deviation/late_law - 1) < 0.03

# Rough assumed process inputs, in nm and minutes.
R, D, Cs, film = 20.0, 60.0, 1.0, 500.0
length = D / R
time_scale = D / R**2
T95 = brentq(lambda T: content(T) - 0.95, 0.01, 30)

# Finite bites: deep decay and first-moment balance.
bite_nm = 0.5
bite = bite_nm / length
y, before, after = polish(bite, 20, 80, 30.0)
i3, i6 = np.argmin(abs(y - 3)), np.argmin(abs(y - 6))
slope = np.log(before[i3]/before[i6]) / (y[i6] - y[i3])
assert abs(slope - 1) < 0.005
M_before, M_after = integral(before, y[1]), integral(after, y[1])
near = slice(0, 21)
moment_content = 1 + integral((bite-y[near])*before[near], y[1])/bite
assert abs(M_before - moment_content) < 0.002

# Diffusivity proportional to concentration: explicit conservative solution.
# Upwind drift adds numerical diffusion of half a cell, hence the tolerances.
dx, dt = 0.02, 1.6e-4
yn = dx * np.arange(76)
cn = np.zeros(76)
cn[0] = 1.0
for _ in range(50000):
    flux = 0.5*(cn[1:] + cn[:-1])*(cn[1:] - cn[:-1])/dx + cn[1:]
    cn[1:-1] += dt * (flux[1:] - flux[:-1]) / dx
linear_content = integral(cn, dx)
assert np.max(np.abs(cn - np.maximum(1 - yn, 0))) < 0.05
assert abs(linear_content - 0.5) < 0.02


# Mobile water exchanges with immobile water; both move toward the surface.
def trapping_depth(Df, k1, k2):
    b = Df*k2 - R*R
    q = (-b + np.sqrt(b*b + 4*Df*R*R*(k1 + k2))) / (2*Df*R)
    return 1/q


def numerical_trapping_depth(Df, k1, k2, span):
    n = 2000
    h = span / n
    a = sparse.lil_matrix((2*n + 2, 2*n + 2))
    rhs = np.zeros(2*n + 2)
    a[0, 0] = 1
    rhs[0] = 1
    for i in range(1, n):
        a[i, i-1] = Df/h**2 - R/(2*h)
        a[i, i] = -2*Df/h**2 - k1
        a[i, i+1] = Df/h**2 + R/(2*h)
        a[i, n+1+i] = k2
    a[n, n] = 1
    for i in range(n):
        row = n + 1 + i
        a[row, row] = -R/h - k2/2
        a[row, row+1] = R/h - k2/2
        a[row, i] = k1/2
        a[row, i+1] = k1/2
    a[2*n+1, 2*n+1] = 1
    c = spsolve(a.tocsc(), rhs)[:n+1]
    i, j = n//12, n//4
    return (j-i)*h/np.log(c[i]/c[j])


bound_ratio = 10.0
Df = D * (1 + bound_ratio)
trap_rows = []
for release in (0.001, 1.0, 1000.0):
    predicted = trapping_depth(Df, bound_ratio*release, release)
    found = numerical_trapping_depth(
        Df, bound_ratio*release, release, 12*predicted)
    assert abs(found/predicted - 1) < 0.002
    trap_rows.append((release, predicted))
assert abs(trap_rows[0][1]/(Df/R) - 1) < 0.05
assert abs(trap_rows[-1][1]/length - 1) < 0.05

# Wet idling after removal stops.
idle = 1.0
a_idle = np.sqrt(D*idle)/length
idle_ratio = 2*a_idle/np.sqrt(np.pi) + erfcx(a_idle)
dx, n, steps = 0.02, 1500, 1000
y = dx*np.arange(n + 1)
idle_profile = make_soak(n, dx, a_idle**2/steps)(np.exp(-y), steps)
assert abs(integral(idle_profile, dx)/idle_ratio - 1) < 0.005

# Heating and molecular-scale limit.
Ea, temperature, heating = 0.8, 313.0, 10.0
kB = constants.k / constants.e
heat_factor = np.exp(Ea/kB*(1/temperature - 1/(temperature+heating)))
density, molar_mass = 2.2, 60.08
spacing = (molar_mass/(density*constants.N_A))**(1/3)*1e7
fast_R, dense_factor = 200.0, 1e-3
assert D/fast_R < spacing < length

print(f"removal rate R: {R:.0f} nm/min")
print(f"diffusivity D: {D:.0f} nm^2/min")
print(f"D converted: {D*1e-14/60:.2e} cm^2/s")
print(f"surface concentration: {Cs:.1f} molecule/nm^3")
print(f"film thickness: {film:.0f} nm")
print(f"penetration depth D/R: {length:.2f} nm")
print(f"penetration depth converted: {10*length:.1f} angstrom")
print(f"film thickness / depth: {film/length:.1f} (no unit)")
for depth in (1.0, 3.0, 6.0, 9.0):
    print(f"steady C/Cs at {depth:.0f} nm: {np.exp(-depth/length):.4f}")
print(f"steady water content: {Cs*length:.2f} molecule/nm^2")
print(f"steady uptake: {Cs*R:.1f} molecule/nm^2/min")
print(f"time scale D/R^2: {time_scale:.3f} min")
for T in (1.0, 4.0, 10.0):
    print(f"content fraction at T={T:.0f}: {content(T):.4f}")
print(f"time to 95% content: {T95*time_scale:.3f} min")
print(f"oxide removed by then: {R*T95*time_scale:.2f} nm")
print(f"bite thickness: {bite_nm:.2f} nm")
print(f"simulated deep decay length with bites: {length/slope:.3f} nm")
print(f"content before bite: {Cs*length*M_before:.3f} molecule/nm^2")
print(f"content after bite: {Cs*length*M_after:.3f} molecule/nm^2")
print(f"simulated content / Cs l for D proportional to C: "
      f"{linear_content:.3f}")
print(f"assumed bound/free ratio: {bound_ratio:.0f} (no unit)")
print(f"free diffusivity in trapping case: {Df:.0f} nm^2/min")
for release, depth in trap_rows:
    print(f"depth for release {release:g} per min: {depth:.2f} nm")
print(f"wet idle time: {idle:.1f} min")
print(f"content after wet idle: {Cs*length*idle_ratio:.2f} molecule/nm^2")
print(f"content growth in wet idle: {idle_ratio:.2f} times")
print(f"assumed activation energy: {Ea:.2f} eV")
print(f"starting temperature: {temperature:.0f} K")
print(f"heating: {heating:.0f} K")
print(f"D and depth increase on heating: {heat_factor:.2f} times")
print(f"depth after heating at same R: {length*heat_factor:.2f} nm")
print(f"assumed oxide density: {density:.1f} g/cm^3")
print(f"mean SiO2 unit spacing: {spacing:.3f} nm")
print(f"ordinary removal rate: {fast_R:.0f} nm/min")
print(f"formal depth at ordinary rate: {D/fast_R:.3f} nm")
print(f"dense-oxide D factor: {dense_factor:.3f} (no unit)")
print(f"formal dense-oxide depth at 20 nm/min: "
      f"{dense_factor*length:.4f} nm")
print("done: every assertion held")
```

Running it gives:

```
removal rate R: 20 nm/min
diffusivity D: 60 nm^2/min
D converted: 1.00e-14 cm^2/s
surface concentration: 1.0 molecule/nm^3
film thickness: 500 nm
penetration depth D/R: 3.00 nm
penetration depth converted: 30.0 angstrom
film thickness / depth: 166.7 (no unit)
steady C/Cs at 1 nm: 0.7165
steady C/Cs at 3 nm: 0.3679
steady C/Cs at 6 nm: 0.1353
steady C/Cs at 9 nm: 0.0498
steady water content: 3.00 molecule/nm^2
steady uptake: 20.0 molecule/nm^2/min
time scale D/R^2: 0.150 min
content fraction at T=1: 0.7201
content fraction at T=4: 0.9432
content fraction at T=10: 0.9944
time to 95% content: 0.644 min
oxide removed by then: 12.87 nm
bite thickness: 0.50 nm
simulated deep decay length with bites: 3.001 nm
content before bite: 3.240 molecule/nm^2
content after bite: 2.770 molecule/nm^2
simulated content / Cs l for D proportional to C: 0.510
assumed bound/free ratio: 10 (no unit)
free diffusivity in trapping case: 660 nm^2/min
depth for release 0.001 per min: 32.47 nm
depth for release 1 per min: 8.36 nm
depth for release 1000 per min: 3.02 nm
wet idle time: 1.0 min
content after wet idle: 9.36 molecule/nm^2
content growth in wet idle: 3.12 times
assumed activation energy: 0.80 eV
starting temperature: 313 K
heating: 10 K
D and depth increase on heating: 2.50 times
depth after heating at same R: 7.51 nm
assumed oxide density: 2.2 g/cm^3
mean SiO2 unit spacing: 0.357 nm
ordinary removal rate: 200 nm/min
formal depth at ordinary rate: 0.300 nm
dense-oxide D factor: 0.001 (no unit)
formal dense-oxide depth at 20 nm/min: 0.0030 nm
done: every assertion held
```
